# Nucleation barrier of a faceted crystal on a mask: verification in Python

```python
# Result under test: at equal driving energy per volume g, the nucleation barrier
# of a faceted crystal on a flat mask, divided by that of the free crystal, equals
# the volume ratio of the Winterbottom shape to the full Wulff shape.
# Symbols: facet energies gamma_i (eV/nm^2); contact energy gamma_c = interface
# energy minus bare-mask energy; m = crystal direction pointing away from the mask;
# scale lambda = facet distance / facet energy; G = -g V + F, F = total surface cost.
# Shapes at lambda = 1 are called unit shapes (their "lengths" are in eV/nm^2).
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull, HalfspaceIntersection

rng = np.random.default_rng(7)

# Rough facet energies for silicon; the contact energy on the oxide mask is an
# assumed value for illustration (even its sign is uncertain), and the barrier
# ratio depends strongly on it
family_energy = {(1, 1, 1): 7.7, (0, 0, 1): 8.5, (1, 1, 3): 8.6, (0, 1, 1): 8.9}
contact_energy = 3.0        # eV/nm^2
delta_mu = 0.2              # eV per atom
atom_volume = 0.020         # nm^3
temperature = 1100.0        # K
edge_length_scale = 0.05    # nm, edge energy per radian = gamma_111 * this length
bulk_modulus_gpa = 98.0     # GPa
barrier_limit_kt = 30.0     # barrier, in kT, taken as the rough onset of nucleation

g = delta_mu / atom_volume
kt = constants.k * temperature / constants.e

normal_list, energy_list = [], []
for indices, energy in family_energy.items():
    members = set()
    for order in itertools.permutations(indices):
        for signs in itertools.product((1, -1), repeat=3):
            members.add(tuple(s * k for s, k in zip(signs, order)))
    for member in sorted(members):
        normal_list.append(np.array(member) / np.linalg.norm(member))
        energy_list.append(energy)
normals = np.array(normal_list)
energies = np.array(energy_list)


def vertices_of(plane_normals, distances, interior):
    """Corners of the body {x : n.x <= distance}."""
    halfspaces = np.column_stack([plane_normals, -np.asarray(distances)])
    corners = HalfspaceIntersection(halfspaces, interior).intersections
    return np.unique(np.round(corners, 9), axis=0)


def wulff_vertices(facet_energies):
    return vertices_of(normals, facet_energies, np.zeros(3))


def winterbottom_vertices(facet_energies, full, m, gamma_c):
    """Unit Wulff shape cut by the plane m.x = -gamma_c, upper part kept."""
    heights = full @ m
    top = full[heights > heights.max() - 1e-6].mean(axis=0)
    fraction = 0.5 * (1 + max(0.0, -gamma_c / heights.max()))
    return vertices_of(np.vstack([normals, -m]),
                       np.append(facet_energies, gamma_c), fraction * top)


def measure(points, full, m=None, gamma_c=0.0):
    """Volume, surface cost and contact area of the convex hull of the points.
    A free face of any orientation n costs the support function of the Wulff shape."""
    hull = ConvexHull(points)
    a, b, c = (points[hull.simplices[:, k]] for k in range(3))
    areas = 0.5 * np.linalg.norm(np.cross(b - a, c - a), axis=1)
    outward = hull.equations[:, :3]
    cost = (outward @ full.T).max(axis=1)
    contact = np.zeros(len(areas), dtype=bool)
    if m is not None:
        contact = outward @ (-m) > 1 - 1e-7
        cost[contact] = gamma_c
    return hull.volume, areas @ cost, areas[contact].sum()


def climb(volume, surface, drive, edge=0.0):
    """Top of G along growth at fixed shape, found numerically."""
    top = minimize_scalar(
        lambda s: drive * volume * s**3 - surface * s**2 - edge * s,
        bounds=(0, 1.5 * surface / (drive * volume)), method="bounded",
        options={"xatol": 1e-9})
    return -top.fun, top.x


def unit(direction):
    direction = np.array(direction, dtype=float)
    return direction / np.linalg.norm(direction)


full = wulff_vertices(energies)
# every listed family must really appear on the Wulff shape
assert np.allclose((normals @ full.T).max(axis=1), energies, atol=1e-7)
for indices, energy in family_energy.items():
    n = unit(indices)
    assert np.sum(np.abs(full @ n - energy) < 1e-6) >= 3

v_full, f_full, _ = measure(full, full)
barrier_hom, scale_hom = climb(v_full, f_full, g)
assert np.isclose(f_full, 3 * v_full, rtol=1e-6)

# Main result for several contact planes and both signs of the contact energy
largest_error = 0.0
for direction in [(0, 0, 1), (1, 1, 1), (0, 1, 1), (1, 1, 3)]:
    m = unit(direction)
    for gamma_c in (-6.0, -3.0, 0.0, 3.0, 6.0):
        body = winterbottom_vertices(energies, full, m, gamma_c)
        volume, surface, _ = measure(body, full, m, gamma_c)
        barrier, scale = climb(volume, surface, g)
        error = abs(barrier / barrier_hom - volume / v_full)
        largest_error = max(largest_error, error)
        assert error < 1e-6
        assert np.isclose(scale, 2 / g, rtol=1e-5)
        assert np.isclose(barrier, g * volume * scale**3 / 2, rtol=1e-4)
        assert np.isclose(barrier, 4 * surface**3 / (27 * g**2 * volume**2), rtol=1e-6)
        equal_volume = (surface / volume**(2 / 3)) / (f_full / v_full**(2 / 3))
        assert np.isclose(equal_volume, (volume / v_full)**(1 / 3), rtol=1e-6)

# No other body on the mask may have a lower surface cost at its volume
up = np.array([0.0, 0.0, 1.0])
smallest_cost_ratio = np.inf
competitors = 0
for gamma_c in (-6.0, -3.0, 3.0, 6.0):
    best = winterbottom_vertices(energies, full, up, gamma_c)
    v_best = ConvexHull(best).volume
    resting = best + np.array([0, 0, gamma_c])
    on_mask = resting[:, 2] < 1e-6
    for trial in range(100):
        if trial % 2:
            points = rng.normal(size=(30, 3)) * rng.uniform(0.5, 2, size=3)
            points[:, 2] = np.maximum(points[:, 2], 0)
        else:
            points = resting + rng.normal(scale=0.2, size=resting.shape)
            points[:, 2] = np.maximum(points[:, 2], 0)
            points[on_mask, 2] = 0
        volume, surface, _ = measure(points, full, up, gamma_c)
        ratio = surface / (3 * volume**(2 / 3) * v_best**(1 / 3))
        smallest_cost_ratio = min(smallest_cost_ratio, ratio)
        competitors += 1
assert smallest_cost_ratio > 1 - 1e-7

# Search over facet distances, with no use of the Winterbottom construction.
# Fourfold symmetry about the mask normal groups the facets. The cost has kinks
# where a facet shrinks to an edge, so the search uses no gradients.
free = normals[normals[:, 2] > -1 + 1e-9]
keys = [tuple(np.round(np.append(np.sort(np.abs(n)), n[2]), 6)) for n in free]
groups = sorted(set(keys))
group_of = np.array([groups.index(key) for key in keys])
group_nz = np.array([key[3] for key in groups])


def shape_on_mask(distances):
    interior = np.array([0, 0, 0.5 * distances.min()])
    return vertices_of(np.vstack([free, -up]),
                       np.append(distances[group_of], 0.0), interior)


def shape_barrier(points):
    volume, surface, _ = measure(points, full, up, contact_energy)
    return 4 * surface**3 / (27 * g**2 * volume**2)


def keep_planes_near(distances, points):
    """Bring planes that no longer cut the body back to just outside it."""
    touch = (free @ points.T).max(axis=1)
    nearest = np.array([touch[group_of == k].max() for k in range(len(groups))])
    return np.minimum(distances, nearest + 0.02)


distances = 8.0 + 5.0 * group_nz
points = shape_on_mask(distances)
start_barrier = shape_barrier(points)
searched_barrier = start_barrier
distances = keep_planes_near(distances, points)
for trial in range(4000):
    step_size = 10 ** rng.uniform(-2.5, 0)
    moved = rng.random(len(groups)) < 0.5
    candidate = distances + step_size * moved * rng.normal(size=len(groups))
    if candidate.min() < 0.2:
        continue
    points = shape_on_mask(candidate)
    candidate_barrier = shape_barrier(points)
    if candidate_barrier < searched_barrier:
        searched_barrier = candidate_barrier
        distances = keep_planes_near(candidate, points)

body = winterbottom_vertices(energies, full, up, contact_energy)
v_het, f_het, a_het = measure(body, full, up, contact_energy)
barrier_het, scale_het = climb(v_het, f_het, g)
# upper tolerance: a random descent with a finite number of trials ends slightly high
assert -1e-6 < searched_barrier / barrier_het - 1 < 2e-3, (searched_barrier, barrier_het)

# Barrier slope with contact energy equals the critical contact area
step = 0.01
side = []
for gamma_c in (contact_energy - step, contact_energy + step):
    shifted = winterbottom_vertices(energies, full, up, gamma_c)
    side.append(climb(*measure(shifted, full, up, gamma_c)[:2], g)[0])
slope = (side[1] - side[0]) / (2 * step)
contact_area = a_het * scale_het**2
assert np.isclose(slope, contact_area, rtol=1e-3)

# Isotropic limit: free cap angle against the volume of the truncated sphere
young = np.radians(70.0)


def cap_barrier(angle):
    c = np.cos(angle)
    volume = np.pi / 3 * (2 + c) * (1 - c)**2
    surface = 2 * np.pi * (1 - c) - np.cos(young) * np.pi * np.sin(angle)**2
    return 4 * surface**3 / (27 * volume**2)


cap = minimize_scalar(cap_barrier, bounds=(0.3, 3.1), method="bounded",
                      options={"xatol": 1e-9})
sphere_barrier = 4 * (4 * np.pi)**3 / (27 * (4 * np.pi / 3)**2)
cap_volume_ratio = quad(lambda z: np.pi * (1 - z * z), np.cos(young), 1)[0] / (4 * np.pi / 3)
assert np.isclose(cap.fun / sphere_barrier, cap_volume_ratio, rtol=1e-7)
assert np.isclose(cap.x, young, atol=1e-4)

# Edge energy proportional to turning angle: sum(length * angle) = 8 pi <support>
count = 20000
z = 1 - (2 * np.arange(count) + 1) / count
phi = np.pi * (1 + 5**0.5) * np.arange(count)
sphere = np.column_stack([np.sqrt(1 - z * z) * np.cos(phi),
                          np.sqrt(1 - z * z) * np.sin(phi), z])


def turning_length(points):
    centred = points - points.mean(axis=0)
    return 8 * np.pi * (sphere @ centred.T).max(axis=1).mean()


cube = np.array(list(itertools.product((-0.5, 0.5), repeat=3)))
assert np.isclose(turning_length(cube), 12 * np.pi / 2, rtol=1e-3)
edge_energy = family_energy[(1, 1, 1)] * edge_length_scale
edge_hom = climb(v_full, f_full, g, edge_energy * turning_length(full))[0]
edge_het = climb(v_het, f_het, g, edge_energy * turning_length(body))[0]


def volume_ratio(facet_energies, m, gamma_c):
    whole = wulff_vertices(facet_energies)
    part = winterbottom_vertices(facet_energies, whole, m, gamma_c)
    return ConvexHull(part).volume / ConvexHull(whole).volume


# Orientation scan over the irreducible triangle of a cubic crystal
scan = []
for i in range(11):
    for j in range(i + 1):
        direction = (j / 10, i / 10, 1.0)
        scan.append((volume_ratio(energies, unit(direction), contact_energy), direction))
lowest_ratio, lowest_direction = min(scan)

f = v_het / v_full
modulus = bulk_modulus_gpa * 1e9 * 1e-27 / constants.e
limit_mu = delta_mu * np.sqrt(barrier_het / (barrier_limit_kt * kt))
limit_atoms = 2 * barrier_limit_kt * kt / limit_mu
weak = 0.9 * energies
weak_full = wulff_vertices(weak)
weak_hom = climb(*measure(weak_full, weak_full)[:2], g)[0]
weak_body = winterbottom_vertices(weak, weak_full, up, contact_energy)
weak_het = climb(*measure(weak_body, weak_full, up, contact_energy)[:2], g)[0]

for indices, energy in family_energy.items():
    print(f"facet {indices} energy: {energy:.1f} eV/nm^2")
print(f"contact energy: {contact_energy:.1f} eV/nm^2")
print(f"driving energy: {delta_mu:.2f} eV per atom")
print(f"atomic volume: {atom_volume:.3f} nm^3")
print(f"driving energy density g: {g:.2f} eV/nm^3")
print(f"temperature: {temperature:.0f} K; kT: {kt:.4f} eV")
print(f"critical scale, free crystal: {scale_hom:.4f} nm^3/eV")
print(f"critical scale, on mask: {scale_het:.4f} nm^3/eV")
print(f"unit Wulff volume: {v_full:.1f} (eV/nm^2)^3")
print(f"unit Winterbottom volume, (001): {v_het:.1f} (eV/nm^2)^3")
print(f"critical volume, free: {v_full * scale_hom**3:.3f} nm^3")
print(f"critical volume, on mask: {v_het * scale_het**3:.3f} nm^3")
print(f"atoms, free: {v_full * scale_hom**3 / atom_volume:.0f}")
print(f"atoms, on mask: {v_het * scale_het**3 / atom_volume:.0f}")
height = np.ptp(body[:, 2]) * scale_het
print(f"nucleus height on mask: {height:.3f} nm = {10 * height:.2f} angstrom")
print(f"critical contact area: {contact_area:.3f} nm^2")
print(f"barrier slope with contact energy: {slope:.3f} nm^2")
print(f"barrier, free: {barrier_hom:.2f} eV = {barrier_hom / kt:.0f} kT")
print(f"barrier, on mask: {barrier_het:.2f} eV = {barrier_het / kt:.0f} kT")
print(f"barrier ratio: {barrier_het / barrier_hom:.5f}")
print(f"volume ratio: {f:.5f}")
print(f"surface-cost ratio at equal volume: {f**(1 / 3):.5f}")
print(f"largest ratio error in 20 cases: {largest_error:.1e}")
print(f"lowest cost ratio, {competitors} competing bodies: {smallest_cost_ratio:.5f}")
print(f"facet search, starting barrier: {start_barrier:.3f} eV")
print(f"facet search, final barrier: {searched_barrier:.3f} eV")
print(f"cap at 70 degrees, barrier ratio: {cap.fun / sphere_barrier:.5f}")
for gamma_c in (-6.0, -3.0, 0.0, 2.0, 4.0, 6.0):
    print(f"ratio, (001), contact {gamma_c:+.0f} eV/nm^2: "
          f"{volume_ratio(energies, up, gamma_c):.4f}")
for direction in [(1, 1, 1), (0, 1, 1), (1, 1, 3)]:
    print(f"ratio for contact plane {direction}: "
          f"{volume_ratio(energies, unit(direction), contact_energy):.4f}")
print(f"lowest ratio in scan: {lowest_ratio:.4f} at direction {lowest_direction}")
print(f"edge energy per radian: {edge_energy:.3f} eV/nm")
print(f"with edges, barrier free: {edge_hom:.2f} eV")
print(f"with edges, barrier on mask: {edge_het:.2f} eV")
print(f"with edges, barrier ratio: {edge_het / edge_hom:.4f}")
print(f"bulk modulus: {bulk_modulus_gpa:.0f} GPa")
print(f"barrier reduction by compression (if surface stress = surface energy), about: {100 * g / modulus:.1f} percent")
print(f"facet energies -10 percent, barrier free: {weak_hom:.2f} eV")
print(f"facet energies -10 percent, barrier on mask: {weak_het:.2f} eV")
print(f"facet energies -10 percent, ratio: {weak_het / weak_hom:.4f}")
print(f"driving energy for {barrier_limit_kt:.0f} kT barrier: {limit_mu:.2f} eV per atom")
print(f"atoms in that nucleus: {limit_atoms:.1f}")
print("all tests passed")
```

Running it gives:

```
facet (1, 1, 1) energy: 7.7 eV/nm^2
facet (0, 0, 1) energy: 8.5 eV/nm^2
facet (1, 1, 3) energy: 8.6 eV/nm^2
facet (0, 1, 1) energy: 8.9 eV/nm^2
contact energy: 3.0 eV/nm^2
driving energy: 0.20 eV per atom
atomic volume: 0.020 nm^3
driving energy density g: 10.00 eV/nm^3
temperature: 1100 K; kT: 0.0948 eV
critical scale, free crystal: 0.2000 nm^3/eV
critical scale, on mask: 0.2000 nm^3/eV
unit Wulff volume: 2603.3 (eV/nm^2)^3
unit Winterbottom volume, (001): 1981.5 (eV/nm^2)^3
critical volume, free: 20.826 nm^3
critical volume, on mask: 15.852 nm^3
atoms, free: 1041
atoms, on mask: 793
nucleus height on mask: 2.300 nm = 23.00 angstrom
critical contact area: 7.745 nm^2
barrier slope with contact energy: 7.745 nm^2
barrier, free: 104.13 eV = 1099 kT
barrier, on mask: 79.26 eV = 836 kT
barrier ratio: 0.76116
volume ratio: 0.76116
surface-cost ratio at equal volume: 0.91305
largest ratio error in 20 cases: 9.1e-11
lowest cost ratio, 400 competing bodies: 1.01500
facet search, starting barrier: 86.206 eV
facet search, final barrier: 79.261 eV
cap at 70 degrees, barrier ratio: 0.25349
ratio, (001), contact -6 eV/nm^2: 0.0649
ratio, (001), contact -3 eV/nm^2: 0.2388
ratio, (001), contact +0 eV/nm^2: 0.5000
ratio, (001), contact +2 eV/nm^2: 0.6819
ratio, (001), contact +4 eV/nm^2: 0.8303
ratio, (001), contact +6 eV/nm^2: 0.9351
ratio for contact plane (1, 1, 1): 0.7513
ratio for contact plane (0, 1, 1): 0.7470
ratio for contact plane (1, 1, 3): 0.7539
lowest ratio in scan: 0.7470 at direction (0.0, 1.0, 1.0)
edge energy per radian: 0.385 eV/nm
with edges, barrier free: 121.50 eV
with edges, barrier on mask: 95.86 eV
with edges, barrier ratio: 0.7890
bulk modulus: 98 GPa
barrier reduction by compression (if surface stress = surface energy), about: 1.6 percent
facet energies -10 percent, barrier free: 75.91 eV
facet energies -10 percent, barrier on mask: 59.62 eV
facet energies -10 percent, ratio: 0.7854
driving energy for 30 kT barrier: 1.06 eV per atom
atoms in that nucleus: 5.4
all tests passed
```
